# Induced dipoles on cubic lattices: iteration limit and polarization catastrophe: verification in Python

```python
"""
Result under test: point dipoles of polarizability a (a volume, Gaussian units)
on a cubic lattice of number density n obey (1 - a T) p = a E.  For long waves
the eigenvalues of 1 - a T are
    1 + 8 pi n a / 3  (polarization along the wave vector k)
    1 - 4 pi n a / 3  (polarization across k, twice).
Plain iteration of these modes needs n a < 3/(8 pi); the transverse
ones lose stability at n a = 3/(4 pi).  The program also asks whether shorter waves are more extreme.
T is the dipole field tensor (3 rr - r^2)/r^5 summed over all other sites.
Lattice sums use the cube edge as unit of length; T/n is dimensionless.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import erfc, spherical_jn

pi = np.pi
LONG = -8 * pi / 3      # claimed long-wave T/n, longitudinal
TRANS = 4 * pi / 3      # claimed long-wave T/n, transverse

PRIMITIVE = {
    "sc": np.eye(3),
    "bcc": 0.5 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]),
    "fcc": 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]),
}


class DipoleSum:
    """Ewald evaluation of T(k) for a Bravais lattice of cube edge 1."""

    def __init__(self, cell, split=1.8):
        self.n = 1 / abs(np.linalg.det(cell))
        self.recip = 2 * pi * np.linalg.inv(cell).T
        eta = split * self.n ** (1 / 3)
        m = np.arange(-6, 7)
        ints = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
        self.G = ints @ self.recip
        R = ints[np.any(ints != 0, axis=1)] @ cell
        r = np.linalg.norm(R, axis=1)
        gauss = 2 * eta / np.sqrt(pi) * np.exp(-(eta * r) ** 2) / r**2
        B = erfc(eta * r) / r**3 + gauss
        C = 3 * erfc(eta * r) / r**5 + gauss * (2 * eta**2 + 3 / r**2)
        W = C[:, None, None] * R[:, :, None] * R[:, None, :]
        W = W - B[:, None, None] * np.eye(3)
        self.R, self.W, self.eta = R, W.reshape(-1, 9), eta

    def tensor(self, k):
        """T(k)/n for a nonzero wave vector k."""
        near = (np.cos(self.R @ k) @ self.W).reshape(3, 3)
        q = self.G + k
        q2 = np.sum(q * q, axis=1)
        w = np.exp(-q2 / (4 * self.eta**2)) / q2
        far = -4 * pi * self.n * (q * w[:, None]).T @ q
        own = 4 * self.eta**3 / (3 * np.sqrt(pi)) * np.eye(3)
        return (near + far + own) / self.n


sums = {name: DipoleSum(cell) for name, cell in PRIMITIVE.items()}

# --- the two integrals behind the long-wave limit, by quadrature
for u in (0.7, 2.5, 6.0):
    angular = quad(lambda c: 2 * pi * (3 * c * c - 1) * np.cos(u * c), -1, 1)[0]
    assert abs(angular + 8 * pi * spherical_jn(2, u)) < 1e-9
top = 60.0
radial = quad(lambda u: spherical_jn(2, u) / u, 1e-9, top, limit=400)[0]
assert abs(radial + spherical_jn(1, top) / top - 1 / 3) < 1e-7

# --- Ewald sum against a direct real-space sum (fcc).  A Gaussian factor
# exp(-s^2 r^2) makes the direct sum converge; its s^2 error is extrapolated.
i = np.arange(-75, 76)
pts = np.array(np.meshgrid(i, i, i)).reshape(3, -1)
pts = pts[:, (pts.sum(axis=0) % 2 == 0) & np.any(pts != 0, axis=0)] / 2
r2 = np.sum(pts**2, axis=0)
ball = r2 < 20.2**2
near_sum = (3 * pts[:, ball] / r2[ball] ** 2.5) @ pts[:, ball].T
near_sum -= np.eye(3) * np.sum(r2[ball] ** -1.5)
assert np.max(np.abs(near_sum)) < 1e-8      # cubic symmetry: sphere gives zero
k_test = np.array([2.0, 1.1, 0.7])
wave = np.cos(k_test @ pts)


def direct(s):
    f = wave * np.exp(-s * s * r2)
    out = (3 * pts * (f / r2**2.5)) @ pts.T
    return (out - np.eye(3) * np.sum(f / r2**1.5)) / 4


s0 = 0.12
direct_T = 2 * direct(s0) - direct(s0 * np.sqrt(2))
direct_gap = np.max(np.abs(direct_T - sums["fcc"].tensor(k_test)))
assert direct_gap < 5e-3                    # leftover s^4 error is about 1e-3
other = DipoleSum(PRIMITIVE["fcc"], split=2.1).tensor(k_test)
assert np.max(np.abs(other - sums["fcc"].tensor(k_test))) < 1e-9
del pts, r2, wave, ball

# --- long-wave limit for three lattices and four directions
directions = np.array([[0, 0, 1], [1, 1, 0], [1, 1, 1], [3, 1, 2]], float)
directions /= np.linalg.norm(directions, axis=1)[:, None]
K_BIG, K_SMALL = 0.04, 0.02                 # k times cube edge


def long_wave_values(ds, size):
    """Eigenvalues of T/n for each direction, longitudinal one first."""
    values = []
    for d in directions:
        val, vec = np.linalg.eigh(ds.tensor(size * d))
        assert abs(abs(vec[:, 0] @ d) - 1) < 1e-3
        values.append(val)
    return np.array(values)


claimed = np.array([LONG, TRANS, TRANS])
gaps = {}
for name, ds in sums.items():
    big, small = long_wave_values(ds, K_BIG), long_wave_values(ds, K_SMALL)
    at_zero = (4 * small - big) / 3         # removes the k^2 correction
    gaps[name] = [np.max(np.abs(v - claimed)) for v in (big, small, at_zero)]
    assert gaps[name][1] < 5e-4
    assert abs(gaps[name][0] / gaps[name][1] - 4) < 0.1   # vanishes as k^2
    assert gaps[name][2] < 1e-5

# --- scan of the Brillouin zone, with a second, finer grid around k = 0
N = 12
m = np.arange(-N // 2, N // 2)
frac = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T / N
frac = frac[np.any(frac != 0, axis=1)]
frac = np.vstack([frac, 0.1 * frac])
zone = {}
for name, ds in sums.items():
    ks = frac @ ds.recip
    ev = np.linalg.eigvalsh(np.array([ds.tensor(k) for k in ks]))
    lo, hi = np.argmin(ev[:, 0]), np.argmax(ev[:, 2])
    zone[name] = (ev[lo, 0], ev[hi, 2], ks[lo], ks[hi])
for name in ("fcc", "bcc"):
    assert zone[name][0] > LONG - 1e-8 and zone[name][1] < TRANS + 1e-8
assert zone["sc"][0] < LONG - 0.5 and zone["sc"][1] > TRANS + 0.5

# --- worked example: fcc model lattice
edge, pol = 6.0, 8.0                        # angstrom, angstrom^3
density = 4 / edge**3
x = density * pol
lam_L, lam_T = 1 + 8 * pi * x / 3, 1 - 4 * pi * x / 3
eps = lam_L / lam_T
beta_max, beta_best = 2 / lam_L, 1 / (1 + 2 * pi * x / 3)
rate_best = (eps - 1) / (eps + 1)
edge_plain = (4 * pol * 8 * pi / 3) ** (1 / 3)
edge_cat = (4 * pol * 4 * pi / 3) ** (1 / 3)

# dielectric constant from the numerical lattice sum, by two separate responses
T_small = sums["fcc"].tensor(np.array([0, 0, 0.02]))
eps_trans = 1 + 4 * pi * x / (1 - x * T_small[0, 0])
eps_long = 1 / (1 - 4 * pi * x / (1 - x * T_small[2, 2]))
assert abs(eps_trans - eps) < 5e-3 and abs(eps_long - eps) < 5e-3
# critical edges: the transverse eigenvalue of 1 - a T reaches 0 at one, the
# longitudinal error factor of plain iteration reaches -1 at the other
assert abs(1 - 4 * pol / edge_cat**3 * T_small[0, 0]) < 1e-3
assert abs(4 * pol / edge_plain**3 * T_small[2, 2] + 1) < 1e-3

# --- finite cube of 5 x 5 x 5 fcc cells, pair fields only, real iterations
c = np.arange(5)
corners = np.array(np.meshgrid(c, c, c)).reshape(3, -1).T
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
sites = edge * (corners[:, None, :] + basis[None, :, :]).reshape(-1, 3)
M = len(sites)
d = sites[:, None, :] - sites[None, :, :]
dist = np.sqrt(np.sum(d * d, axis=2))
np.fill_diagonal(dist, 1.0)
pair = 3 * d[:, :, :, None] * d[:, :, None, :] / dist[:, :, None, None] ** 5
pair -= np.eye(3) / dist[:, :, None, None] ** 3
pair[np.arange(M), np.arange(M)] = 0.0
T_cube = pair.transpose(0, 2, 1, 3).reshape(3 * M, 3 * M)
lam_cube = 1 - pol * np.linalg.eigvalsh(T_cube)
assert lam_cube.min() > lam_T and lam_cube.max() < lam_L
field = np.random.default_rng(1).normal(size=3 * M)


def last_ratio(beta, steps):
    """Ratio of the last two changes of the dipoles in the iteration."""
    p, old = np.zeros(3 * M), 1.0
    for _ in range(steps):
        change = beta * (pol * (field + T_cube @ p) - p)
        p = p + change
        size = np.linalg.norm(change)
        ratio, old = size / old, size
    return ratio


ratio_plain = last_ratio(1.0, 200)
ratio_edge = last_ratio(0.99 * beta_max, 200)
ratio_best = last_ratio(beta_best, 40)
assert ratio_plain > 1
assert ratio_edge < 1
assert ratio_best < rate_best + 1e-6

# --- output
print(f"long-wave T/n, longitudinal (formula): {LONG:.4f}")
print(f"long-wave T/n, transverse (formula): {TRANS:.4f}")
print(f"long-wave plain-iteration limit of n a, 3/(8 pi): {3 / (8 * pi):.4f}")
print(f"long-wave catastrophe limit of n a, 3/(4 pi): {3 / (4 * pi):.4f}")
print(f"direct sum vs Ewald, largest gap in T/n: {direct_gap:.1e}")
for name in sums:
    g1, g2, g0 = gaps[name]
    print(f"{name}: gap to formula in T/n at k*edge = {K_BIG}: {g1:.1e},"
          f" {K_SMALL}: {g2:.1e}, extrapolated to 0: {g0:.1e}")
for name, (lo, hi, k_lo, k_hi) in zone.items():
    print(f"{name}: zone scan of T/n, lowest {lo:.4f}, highest {hi:.4f}")
    print(f"   |k|*edge at lowest {np.linalg.norm(k_lo):.3f},"
          f" at highest {np.linalg.norm(k_hi):.3f}")
lo, hi, k_lo, k_hi = zone["sc"]
print("sc: |k components|*edge/(2 pi), lowest:", np.sort(np.abs(k_lo)) / (2 * pi))
print("sc: |k components|*edge/(2 pi), highest:", np.sort(np.abs(k_hi)) / (2 * pi))
print(f"sc: plain-iteration limit of n a from scan: {-1 / lo:.4f}")
print(f"sc: catastrophe limit of n a from scan: {1 / hi:.4f}")
print(f"example: fcc cube edge: {edge:.1f} angstrom")
print(f"example: polarizability: {pol:.1f} angstrom^3")
print(f"example: number density: {density:.6f} per angstrom^3")
print(f"example: n a: {x:.4f}")
print(f"example: longitudinal eigenvalue: {lam_L:.4f}")
print(f"example: transverse eigenvalue: {lam_T:.4f}")
print(f"example: plain error factor, longitudinal: {1 - lam_L:.4f}")
print(f"example: plain error factor, transverse: {1 - lam_T:.4f}")
print(f"example: dielectric constant (formula): {eps:.3f}")
print(f"example: same from lattice sum, transverse: {eps_trans:.3f}")
print(f"example: same from lattice sum, longitudinal: {eps_long:.3f}")
print(f"example: upper limit of mixing factor: {beta_max:.4f}")
print(f"example: best mixing factor: {beta_best:.4f}")
print(f"example: error factor at best mixing: {rate_best:.4f}")
print(f"example: cube edge where plain iteration fails: {edge_plain:.3f} angstrom")
print(f"example: cube edge at the catastrophe: {edge_cat:.3f} angstrom")
print(f"finite cube: number of sites: {M}")
print(f"finite cube: lowest eigenvalue: {lam_cube.min():.4f}")
print(f"finite cube: highest eigenvalue: {lam_cube.max():.4f}")
print(f"finite cube: change ratio, plain, step 200: {ratio_plain:.4f}")
print(f"finite cube: change ratio, 0.99 of upper limit, step 200: {ratio_edge:.4f}")
print(f"finite cube: change ratio, best mixing, step 40: {ratio_best:.4f}")
print("done: every assertion held")
```

Running it gives:

```
long-wave T/n, longitudinal (formula): -8.3776
long-wave T/n, transverse (formula): 4.1888
long-wave plain-iteration limit of n a, 3/(8 pi): 0.1194
long-wave catastrophe limit of n a, 3/(4 pi): 0.2387
direct sum vs Ewald, largest gap in T/n: 7.6e-04
sc: gap to formula in T/n at k*edge = 0.04: 1.4e-03, 0.02: 3.4e-04, extrapolated to 0: 1.9e-08
bcc: gap to formula in T/n at k*edge = 0.04: 5.9e-04, 0.02: 1.5e-04, extrapolated to 0: 6.4e-09
fcc: gap to formula in T/n at k*edge = 0.04: 3.8e-04, 0.02: 9.5e-05, extrapolated to 0: 2.6e-09
sc: zone scan of T/n, lowest -9.6874, highest 5.3536
   |k|*edge at lowest 3.142, at highest 4.443
bcc: zone scan of T/n, lowest -8.3764, highest 4.1887
   |k|*edge at lowest 0.074, at highest 0.074
fcc: zone scan of T/n, lowest -8.3768, highest 4.1885
   |k|*edge at lowest 0.091, at highest 0.148
sc: |k components|*edge/(2 pi), lowest: [0.  0.  0.5]
sc: |k components|*edge/(2 pi), highest: [0.  0.5 0.5]
sc: plain-iteration limit of n a from scan: 0.1032
sc: catastrophe limit of n a from scan: 0.1868
example: fcc cube edge: 6.0 angstrom
example: polarizability: 8.0 angstrom^3
example: number density: 0.018519 per angstrom^3
example: n a: 0.1481
example: longitudinal eigenvalue: 2.2411
example: transverse eigenvalue: 0.3794
example: plain error factor, longitudinal: -1.2411
example: plain error factor, transverse: 0.6206
example: dielectric constant (formula): 5.906
example: same from lattice sum, transverse: 5.906
example: same from lattice sum, longitudinal: 5.907
example: upper limit of mixing factor: 0.8924
example: best mixing factor: 0.7632
example: error factor at best mixing: 0.7104
example: cube edge where plain iteration fails: 6.448 angstrom
example: cube edge at the catastrophe: 5.118 angstrom
finite cube: number of sites: 500
finite cube: lowest eigenvalue: 0.4021
finite cube: highest eigenvalue: 2.1911
finite cube: change ratio, plain, step 200: 1.1911
finite cube: change ratio, 0.99 of upper limit, step 200: 0.9358
finite cube: change ratio, best mixing, step 40: 0.6836
done: every assertion held
```
